# How packing fractions respond: silicon warmed, repacked, filled and strained

**Question.** Model silicon as equal touching spheres on the sites of the diamond structure, with a given cubic edge of 5.431 Å. Predict the sign and size of the response, first by reasoning and then by calculation, when

1. the crystal is warmed;
2. the same spheres are repacked in the other elemental structure types;
3. the holes of the diamond structure are filled;
4. the axial ratio of the hexagonal packing is changed;
5. the diamond cell is strained in the (001) plane;
6. the diamond cell is strained along [111].

## The reference values

**Student:** I object to the spheres. The question gives me a lattice constant and no radius. Where does the radius come from?

**Lecturer:** From a convention. Let $d$ be the shortest distance between two sites, and put a sphere of diameter $d$ on each site. These are the largest equal spheres that do not overlap, and I call a pair at distance $d$ a contact. If $v$ is the volume per atom, the packing fraction is

$$\phi=\frac{\pi d^3}{6v}. \qquad (1)$$

When we change the crystal we find $d$ anew, unless we say otherwise.

A cube of edge $a$ with $N$ atoms has $v=a^3/N$. The contacts lie along the cube edge in the simple cubic structure (sc), along the body diagonal in the body-centred one (bcc), and along the face diagonal in the face-centred one (fcc). Diamond consists of two fcc sublattices, the second displaced by $(a/4)(1,1,1)$. The four contacts, or bonds, of the atom at the origin point along $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$. Equation (1) then gives this table.

| Structure | $N$ | $d$ | Contacts per atom | $\phi$ | Value |
|---|---|---|---|---|---|
| diamond | 8 | $\sqrt3\,a/4$ | 4 | $\sqrt3\,\pi/16$ | 0.3401 |
| sc | 1 | $a$ | 6 | $\pi/6$ | 0.5236 |
| bcc | 2 | $\sqrt3\,a/2$ | 8 | $\sqrt3\,\pi/8$ | 0.6802 |
| fcc | 4 | $a/\sqrt2$ | 12 | $\pi/(3\sqrt2)$ | 0.7405 |

For our silicon the diameter is $d_0$ = 2.352 Å and the volume per atom is $v_0$ = 20.02 Å³.

**Student:** You left out the hexagonal close-packed structure. It has two independent lengths, so how can it have one packing fraction?

**Lecturer:** It needs one more condition. In hcp, triangular layers with spacing $a_h$ within the layer are stacked at intervals $c/2$ in the order ABAB, each atom lying over the centre of a triangle of the layer below. That centre is $a_h/\sqrt3$ from the corners. An atom therefore has six neighbours in its layer at $a_h$, and six in the adjacent layers at $d_\perp$, where

$$d_\perp^2=\frac{a_h^2}{3}+\frac{c^2}{4},\qquad v=\frac{\sqrt3}{4}\,a_h^2c. \qquad (2)$$

The ideal structure is the one in which all twelve are contacts. Setting $d_\perp=a_h$ gives $c^2/4=2a_h^2/3$, so the ideal axial ratio is $c/a_h=\sqrt{8/3}$ = 1.633. Then $v=d^3/\sqrt2$ and $\phi=\pi/(3\sqrt2)$, as in fcc. I write $\phi_{\rm cp}$ for this common value and $\phi_{\rm dia}$ for that of diamond.

## 1. Warming the crystal

**Lecturer:** The compiled linear expansion coefficient of silicon is $\alpha$ = 2.6 ppm/K at 293 K (Kaye and Laby Online, NPL). Take the given edge to hold at that temperature. Assume that it grows linearly with this coefficient over a rise $\Delta T$ = 100 K, with the sites at unchanged fractional coordinates.

**Student:** The volume grows by about $3\alpha\Delta T$. Shouldn't the packing fraction fall by the same relative amount?

**Lecturer:** That counts the denominator of Eq. (1) and forgets the numerator. Every length is multiplied by $s=1+\alpha\Delta T$, so both $d^3$ and $v$ are multiplied by $s^3$, and $\phi$ does not change. Your estimate belongs to the number density $1/v$. For that it predicts a change of −0.07800 %, and the calculation $s^{-3}-1$ gives −0.07796 %. Meanwhile the diameter grows by 6.11 × 10⁻⁴ Å.

**Student:** And if I insist that the spheres keep their old diameter?

**Lecturer:** Then they cover the fraction $\phi_{\rm dia}/s^3$ of space, which is 0.33982 instead of 0.34009. They no longer touch, so you have dropped the premise under which the table was derived. For touching spheres, $\phi$ depends on the shape of the structure and is independent of its scale.

## 2. Repacking the spheres

**Lecturer:** Now assume that the diameter stays at $d_0$, and rebuild the crystal as sc, bcc, fcc or ideal hcp. These are model crystals defined by that assumption. What happens to the volume per atom?

**Student:** More contacts suggest less room. Could the volume be inversely proportional to the number of contacts? That would give $2/3$ of $v_0$ for sc, $1/2$ for bcc and $1/3$ for the close packings.

**Lecturer:** Test it against Eq. (1). At fixed $d$ the volume is inversely proportional to $\phi$. The bcc fraction is twice that of diamond, so the volume must halve. The sc fraction lies between the two, so sc loses less than half, and the close packings lose more than half. In closed form,

$$\frac{v}{v_0}=\frac{\phi_{\rm dia}}{\phi}=\frac{3\sqrt3}{8}\ \ (\text{sc}),\qquad \frac12\ \ (\text{bcc}),\qquad \frac{3\sqrt6}{16}\ \ (\text{fcc, ideal hcp}).$$

For the calculation, build each cell from $d_0$. The cubic edges are $d_0$, $2d_0/\sqrt3$ and $\sqrt2\,d_0$, and the hexagonal cell has $a_h=d_0$ and $c=\sqrt{8/3}\,d_0$.

| Model crystal | Cell edges (Å) | $v$ (Å³) | Change of $v$ (%) |
|---|---|---|---|
| sc | 2.352 | 13.01 | −35.0 |
| bcc | 2.716 | 10.01 | −50 |
| fcc | 3.326 | 9.197 | −54.1 |
| ideal hcp | 2.352 and 3.840 | 9.197 | −54.1 |

Your rule has the right sign and happens to give the bcc value. It fails for the close packings, where the ratio is 0.459 and you proposed $1/3$.

**Student:** But the sign might hang on your fixed diameter. What if the contacts lengthen when there are more of them?

**Lecturer:** Let the diameter become $\lambda d_0$. Then $v/v_0=\lambda^3\phi_{\rm dia}/\phi$, and the contraction disappears at $\lambda=(\phi/\phi_{\rm dia})^{1/3}$. That is 1.155 for sc, 1.260 for bcc and 1.296 for the close packings. The predicted sign holds for any $\lambda$ below these thresholds.

## 3. Filling the holes

**Student:** The factor of two between bcc and diamond looks like an accident of the algebra. Is there really room for a second set of spheres of the same size?

**Lecturer:** There is. Measure coordinates in units of $a/4$. The diamond sites are the triples of even integers whose sum leaves remainder 0 on division by 4, and the triples of odd integers whose sum leaves remainder 3. Displace a copy of the structure by $(2,2,2)$. The sum grows by 6, so the copy consists of the even triples with remainder 2 and the odd triples with remainder 1. I call these sites the holes.

Sites and holes together are all the even triples and all the odd triples, which form a bcc lattice of edge $a/2$. Its shortest distance is $\sqrt3\,a/4=d_0$. A sphere of diameter $d_0$ thus fits into each hole without moving any other sphere.

Now fill each hole at random with probability $w$, at fixed $a$ and with no displacements. The diameter stays the same and the mean number of spheres grows by the factor $1+w$, so

$$\phi=(1+w)\,\phi_{\rm dia}.$$

For $w$ = 0.05 this is 0.3571, and for $w=1$ it is the bcc value.

**Student:** Then there is more matter to scatter from. Does every Bragg reflection get stronger?

**Lecturer:** That depends on the phase. Assume kinematic scattering by identical atoms of amplitude $f$, so that a Bragg intensity is proportional to $|F|^2$, with $F$ the structure factor of the average cell. Index the reflections $hkl$ on the original cube. The displacement $(a/2)(1,1,1)$ adds the phase $\pi(h+k+l)$. The new atoms therefore scatter against the old ones in 111 and with them in 220. I predict relative changes in intensity of about $-2w$ and $+2w$.

For $h,k,l$ all even or all odd, the four sites of an fcc sublattice scatter in phase, and the second sublattice carries the phase factor $i^{\,h+k+l}$. Hence

$$F=4f\left(1+i^{\,h+k+l}\right)\left[1+w(-1)^{h+k+l}\right].$$

The 111 intensity is multiplied by $(1-w)^2$, a change of −9.750 %. The 220 intensity is multiplied by $(1+w)^2$, a change of +10.25 %. At $w=1$ the 111 reflection vanishes, and 220 becomes the 110 reflection of the bcc cell of edge $a/2$.

## 4. Changing the axial ratio

**Student:** Take the ideal hcp model and shorten $c$ at fixed $a_h$. The volume drops. Surely the packing fraction rises this time?

**Lecturer:** We need a rule that keeps track of $d$ as well. Apply a small homogeneous strain, with symmetric tensor $e$, at fixed fractional coordinates. Let it be small enough that the new shortest distance belongs to one of the old contacts. To first order, a contact along the unit vector $\mathbf u_j$ changes its length by the fraction $e_j=\mathbf u_j\cdot e\,\mathbf u_j$, and the volume changes by the fraction $\operatorname{tr}e$. The contact that ends up shortest sets the new diameter, so Eq. (1) gives

$$\frac{\Delta\phi}{\phi}=3\min_j e_j-\operatorname{tr}e.$$

Next, average the products of the components of $\mathbf u_j$ over the contacts of one atom. In diamond each squared component is $1/3$, and the mixed products cancel among the four bonds. In ideal hcp, with $z$ along $c$, six contacts have $u_z^2=0$ and six have $u_z^2=(c/2d)^2=2/3$, so the mean is $1/3$. The threefold axis removes the mixed products and divides the remaining $2/3$ equally between the two directions in the layer. In both structures the other atom of the primitive cell has the reversed contact directions, which give the same $e_j$.

The mean contact strain is therefore $\bar e=\tfrac13\operatorname{tr}e$, and to first order

$$\frac{\Delta\phi}{\phi}=3\left(\min_j e_j-\bar e\right)\le 0. \qquad (3)$$

The inequality holds because a minimum cannot exceed a mean. The first-order change vanishes when all contacts are strained alike, and it is negative otherwise.

**Student:** So what does that predict for my compression?

**Lecturer:** Write $c/a_h=\sqrt{8/3}\,(1+\delta)$ at fixed $a_h$. The contacts within a layer have $e_j=0$, those between layers have $e_j=2\delta/3$, and the mean is $\delta/3$. For $\delta>0$ the minimum is 0, and Eq. (3) gives $-\delta$. For $\delta<0$ the minimum is $2\delta/3$, and it gives $+\delta$. The prediction is $\Delta\phi/\phi=-|\delta|$. In your compression the cell loses the fraction $|\delta|$ of its volume, but the spheres lose $2|\delta|$ of theirs.

For the calculation, put $d=a_h$ into Eq. (1) when $\delta\ge0$ and $d=d_\perp$ when $\delta\le0$, and use Eq. (2):

$$\frac{\phi}{\phi_{\rm cp}}=\frac{1}{1+\delta}\quad(\delta\ge0),\qquad \frac{\phi}{\phi_{\rm cp}}=\frac{1}{1+\delta}\left[\frac{1+2(1+\delta)^2}{3}\right]^{3/2}\quad(\delta\le0).$$

The second form requires $d_\perp\le c$, that is $c/a_h\ge2/3$, so that atoms two layers apart do not overlap.

| $\delta$ | $c/a_h$ | $\phi$ | Predicted $\Delta\phi/\phi$ (%) | Calculated (%) |
|---|---|---|---|---|
| +0.01 | 1.649 | 0.7331 | −1 | −0.990 |
| −0.01 | 1.617 | 0.7331 | −1 | −0.993 |

**Student:** If both signs lower $\phi$, the ideal ratio is a local maximum. Why is there a linear term at a maximum?

**Lecturer:** Because it is a cusp. At $\delta=0$ the diameter passes from one set of six neighbours to the other, and the slope of $\phi/\phi_{\rm cp}$ jumps from $+1$ to $-1$.

## 5. Straining silicon in the (001) plane

**Lecturer:** Return to diamond. Strain it by $\varepsilon$ along both [100] and [010], leave the (001) face free of stress, and keep the fractional coordinates fixed. Assume linear elasticity, with the compiled values $C_{11}$ = 165.64 GPa and $C_{12}$ = 63.94 GPa (Oses 2018). The normal stress $C_{11}\varepsilon_z+2C_{12}\varepsilon$ must vanish, so the strain along [001] is

$$\varepsilon_z=-\frac{2C_{12}}{C_{11}}\,\varepsilon.$$

**Student:** The cell changes shape, as it did in hcp. Do we get another cusp, with a linear loss on both sides?

**Lecturer:** Look at the bonds first. Each has squared components $1/3$ along all three cube axes, so each is strained by $(2\varepsilon+\varepsilon_z)/3$. They remain equal, and Eq. (3) gives zero. The effect must be of second order or higher.

We can get its sign too. The squared bond length is $1/16$ of the sum of the three squared cell edges, so it is proportional to their arithmetic mean. The quantity $v^{2/3}$ is proportional to their geometric mean. The arithmetic mean exceeds the geometric mean when the edges differ, so $\phi$ rises, in tension and in compression alike.

**Student:** It rises even when the crystal expands? I want to see the size.

**Lecturer:** Let the edges be $a_\parallel=a(1+\varepsilon)$, twice, and $ta_\parallel$, with $t=(1+\varepsilon_z)/(1+\varepsilon)$. Then $d=a_\parallel\sqrt{2+t^2}/4$ and $v=ta_\parallel^3/8$, so

$$\frac{\phi}{\phi_{\rm dia}}=\frac1t\left(\frac{2+t^2}{3}\right)^{3/2}. \qquad (4)$$

The competing distances, within one sublattice, are $a_\parallel/\sqrt2$, $a_\parallel\sqrt{1+t^2}/2$ and $ta_\parallel$. None is shorter than the bond for $2/15\le t^2\le6$, which is the range of Eq. (4).

The derivative of $\ln\phi$ with respect to $t$ is $2(t^2-1)/[t(2+t^2)]$, which is $\tfrac43(t-1)$ to first order near $t=1$. With $t-1\approx\varepsilon_z-\varepsilon$, the leading term is

$$\frac{\Delta\phi}{\phi}\approx\frac23(t-1)^2\approx\frac23\left(1+\frac{2C_{12}}{C_{11}}\right)^2\varepsilon^2.$$

For $|\varepsilon|$ = 0.01 this predicts +0.0209 %. The calculation from the strained cell and Eq. (4) gives the following.

| $\varepsilon$ | $\varepsilon_z$ (%) | $\Delta v/v$ (%) | $\Delta d/d$ (%) | $\Delta\phi/\phi$ (%) |
|---|---|---|---|---|
| +0.01 | −0.772 | +1.22 | +0.413 | +0.0208 |
| −0.01 | +0.772 | −1.23 | −0.406 | +0.0211 |

In tension the crystal does expand, but the spheres gain slightly more in relative volume than the cell does. In both rows the relative change of $\phi$ is less than $1/50$ of that of $v$ in magnitude.

## 6. Straining silicon along [111]

**Student:** Then is cubic diamond a minimum of the packing fraction against every change of shape?

**Lecturer:** No. Equation (3) says that a strain which treats the bonds unequally lowers $\phi$. Multiply all lengths along [111] by $q=1+\eta$, holding the transverse lengths and the fractional coordinates fixed. One bond lies along the axis and has $e_j=\eta$. The other three make an angle with it whose cosine is $-1/3$, so they have $e_j=\eta/9$. The mean is $\eta/3$.

In tension the three oblique bonds are the shortest, and I predict $\Delta\phi/\phi=3(\eta/9-\eta/3)=-2\eta/3$. In compression the axial bond is the shortest, and I predict $3(\eta-\eta/3)=-2|\eta|$. This is a cusp again, three times as steep on the compressive side.

For the calculation, the axial bond has length $qd_0$, the oblique bonds have length $d_0\sqrt{8+q^2}/3$, and $v=qv_0$. Therefore

$$\frac{\phi}{\phi_{\rm dia}}=\frac1q\left(\frac{8+q^2}{9}\right)^{3/2}\quad(q\ge1),\qquad \frac{\phi}{\phi_{\rm dia}}=q^2\quad(q\le1).$$

Every distance changes by a factor between 1 and $q$, and the next distance in unstrained diamond is $a/\sqrt2=\sqrt{8/3}\,d_0$. The bonds thus remain the shortest distances at the strains in this table.

| $\eta$ | Predicted $\Delta\phi/\phi$ (%) | Calculated (%) |
|---|---|---|
| +0.01 | −0.667 | −0.658 |
| −0.01 | −2 | −1.99 |

**Student:** That loss comes from making the bonds unequal, and you forced it by freezing the fractional coordinates. Suppose I let one sublattice slide along [111] until the four bonds are equal again.

**Lecturer:** Then you have changed a premise, and we predict afresh. The four bond vectors add up to zero, so a slide leaves their mean length unchanged to first order. Your slide raises the minimum to that mean, and the linear loss should disappear.

Let the second sublattice move by $\sigma d_0$ along [111]. In units of $d_0$, the axial bond has length $q+\sigma$. Each oblique bond has axial component $\sigma-q/3$ and squared transverse component $8/9$. Equal lengths require

$$(q+\sigma)^2=\frac89+\left(\sigma-\frac q3\right)^2,\qquad\text{so}\qquad \sigma=\frac{1-q^2}{3q}.$$

At our two strains $|\sigma|$ is below $1/100$, too small to bring another pair closer than the bonds. The common bond length is $d_0(1+2q^2)/(3q)$, and Eq. (1) gives

$$\frac{\phi}{\phi_{\rm dia}}=\frac{(1+2q^2)^3}{27q^4}.$$

The derivative of $\ln\phi$ with respect to $q$ is $4(q^2-1)/[q(1+2q^2)]$, which is $\tfrac83\eta$ to first order. The leading change is therefore $\tfrac43\eta^2$, or +0.0133 %. The full expression gives +0.0132 % in tension and +0.0135 % in compression.

**Student:** So the same deformation of the cell can give either sign.

**Lecturer:** Yes. With the fractional coordinates fixed, the strain along [111] splits the contacts and lowers $\phi$ in first order. With the four contacts kept equal, the same strain raises $\phi$ in second order.